**Trace orthogonality, norms and completeness of Stevens operators**

The Stevens operators $O_k^q$ on a multiplet $J$ are defined by replacing $x,y,z$ with $J_x,J_y,J_z$, averaged over orderings, in the real ($+q$) and imaginary ($-q$) parts of the harmonic polynomial $(x+iy)^qg_{kq}(z,r^2)$, $q\ge0$, where $g_{kq}$ is the positive multiple of $r^{k-q}P_k^{(q)}(z/r)$ whose coefficients in $z$ and $r^2$ are coprime integers, and the result under test is $\mathrm{Tr}\,O_k^qO_{k'}^{q'}=N_{kq}\delta_{kk'}\delta_{qq'}$ with $N_{kq}=\binom{2k}{k-|q|}(k!)^2\binom{2J+k+1}{2k+1}/[c_{k|q|}^2(2-\delta_{q0})]$, where the integer $c_{kq}$ relates $O_k^{\pm q}$ to the nested commutators of $J_-$ with $J_+^k$. For $2J=1,\dots,7$ and $k\le8$ the program builds the operators from Legendre polynomials by averaging over orderings, and asserts that they vanish for $k>2J$, match the commutator construction and twelve explicit forms, have the stated Gram matrix and Casimir eigenvalues, and carry the sign $(-1)^k$ under time reversal. It asserts symbolically that $\mathrm{Tr}(O_2^0)^2=J(J+1)(2J-1)(2J+1)(2J+3)/5$, and that the trace coefficients $B_k^q=\mathrm{Tr}(HO_k^q)/N_{kq}$ of random Hermitian matrices $H$ are real and agree with a linear solve. The output lists $c_{kq}$, the norms $N_{k0}$ for $J=7/2$ and the nine coefficients of a $J=1$ matrix. For the $J=7/2$ level of Yb³⁺ ($4f^{13}$, model crystal field, no $J$-mixing) it asserts that the matrix built by sphere quadrature has coefficients $\theta_ka_k^q$ with $\theta_2=2/63$, $\theta_4=-2/1155$, $\theta_6=4/27027$ and $g_J=8/7$. The thermal density matrix at 10 K has only even ranks at zero field, while in the field $(6,0,8)$ T the odd ranks up to $k=7$ hold 27% of $\mathrm{Tr}\,\rho^2$.

## Check in Python

```python
# Stevens operators on a multiplet J (hbar = 1, X = J(J+1), d = 2J+1).
# Definition: O_k^{+-q} = Sym f_k^{+-q}, f_k^q + i f_k^{-q} = (x+iy)^q g_kq(z,r^2), g_kq the
# primitive integer form of r^{k-q} d^q P_k(z/r); Sym = average over orderings of Jx,Jy,Jz.
# Under test: Tr O_k^q O_k'^q' = N_kq delta delta; O_k^q = 0 for k > 2J;
# N_kq = C(2k,k-|q|) (k!)^2 C(2J+k+1,2k+1) / (c_kq^2 (2 - delta_q0));
# Tr (O_2^0)^2 = J(J+1)(2J-1)(2J+1)(2J+3)/5; Hermitian H = sum B O with B = Tr(H O)/N real.
# A_kq = ad(J-)^{k-q} J+^k/(k-q)! = c_kq (O_k^q + i O_k^-q). Examples: J=1 matrix; Yb3+ J=7/2.
import numpy as np, sympy as sp
from math import comb, factorial as fac, gcd
from functools import lru_cache, reduce
from scipy.linalg import expm
from scipy.special import lpmv
from scipy import constants as sc

KMAX = 8
rng = np.random.default_rng(1)
x, y, z, t, u = sp.symbols('x y z t u', real=True)
com = lambda A, B: A @ B - B @ A
nrm = np.linalg.norm
mpow = np.linalg.matrix_power

def c_formula(k, q):
    v = [fac(k) * 2**(k-q-2*c) // (fac(q+c)*fac(k-q-2*c)*fac(c)) for c in range((k-q)//2+1)]
    return (-1)**(k-q) * reduce(gcd, v)
def N_formula(tj, k, q):
    q = abs(q)
    return comb(2*k, k-q)*fac(k)**2*comb(tj+k+1, 2*k+1)/(c_formula(k, q)**2*(1 if q == 0 else 2))

terms, gu = {}, {}
for k in range(KMAX+1):
    gen = sp.expand(sp.expand(x+sp.I*y-2*t*z-t**2*(x-sp.I*y))**k)
    for q in range(k+1):
        dP = sp.legendre(k, u)
        for _ in range(q): dP = sp.diff(dP, u)
        p = sp.Poly(sp.expand(dP), u, domain='QQ').clear_denoms(convert=True)[1].primitive()[1]
        assert p.LC() > 0
        gu[k, q] = p.as_expr()
        g = sum(c*z**e*(x**2+y**2+z**2)**((k-q-e)//2) for (e,), c in p.terms())
        re, im = sp.expand((x+sp.I*y)**q).as_real_imag()
        fc, fs = sp.expand(re*g), sp.expand(im*g)
        P = gen.coeff(t, k-q)
        assert sp.expand(P - c_formula(k, q)*(fc+sp.I*fs)) == 0
        assert sp.expand(sp.diff(P, x, 2)+sp.diff(P, y, 2)+sp.diff(P, z, 2)) == 0
        terms[k, q] = [(e, int(c)) for e, c in sp.Poly(fc, x, y, z).terms()]
        if q: terms[k, -q] = [(e, int(c)) for e, c in sp.Poly(fs, x, y, z).terms()]

def spin(tj):
    J = tj/2; m = J-np.arange(tj+1)
    Jp = np.diag(np.sqrt(J*(J+1)-m[1:]*(m[1:]+1)), 1).astype(complex)
    return (Jp+Jp.T)/2, (Jp-Jp.T)/2j, np.diag(m).astype(complex)
def stevens(tj):
    Jx, Jy, Jz = spin(tj)
    @lru_cache(None)
    def S(a, b, c):   # average over all words, split by the first letter
        if a+b+c == 0: return np.eye(tj+1, dtype=complex)
        r = 0
        if a: r = r + a*Jx @ S(a-1, b, c)
        if b: r = r + b*Jy @ S(a, b-1, c)
        if c: r = r + c*Jz @ S(a, b, c-1)
        return r/(a+b+c)
    return {kq: sum(c*S(*e) for e, c in tl) for kq, tl in terms.items()}, S
def expand(H, O, tj):
    return {kq: np.trace(H @ O[kq])/N_formula(tj, *kq) for kq in sorted(O) if kq[0] <= tj}

allO = {}
for tj in range(1, 8):
    J = tj/2; X = J*(J+1); d = tj+1; I = np.eye(d)
    Jx, Jy, Jz = spin(tj); Jp, Jm = Jx+1j*Jy, Jx-1j*Jy
    O, S = stevens(tj); allO[tj] = O
    a = rng.normal(size=3)+1j*rng.normal(size=3)
    lhs = sum(fac(4)/(fac(i)*fac(j)*fac(4-i-j))*a[0]**i*a[1]**j*a[2]**(4-i-j)*S(i, j, 4-i-j)
              for i in range(5) for j in range(5-i))
    assert np.allclose(lhs, mpow(a[0]*Jx+a[1]*Jy+a[2]*Jz, 4))
    assert np.allclose(expm(.37*Jm) @ Jp @ expm(-.37*Jm), Jp-.74*Jz-.37**2*Jm)
    R1, R2 = [rng.normal(size=(d, d))+1j*rng.normal(size=(d, d)) for _ in range(2)]
    for Ji, Jd in ((Jx, Jx), (Jy, Jy), (Jz, Jz), (Jp, Jm)):
        assert np.isclose(np.vdot(R1, com(Ji, R2)), np.vdot(com(Jd, R1), R2))
    ad = [np.kron(Ji, I)-np.kron(I, Ji.T) for Ji in (Jx, Jy, Jz)]
    Cas = sum(M @ M for M in ad)
    assert np.allclose(np.linalg.eigvalsh(Cas), [k*(k+1) for k in range(d) for _ in range(2*k+1)])
    U = expm(-1j*np.pi*Jy)
    for (k, q), M in O.items():
        if k > tj:   # zero up to rounding in the sum of monomials
            assert nrm(M) < 1e-12*sum(abs(c) for _, c in terms[k, q])*J**k
            continue
        n = nrm(M)
        assert nrm(M-M.conj().T) < 1e-10*n
        assert nrm(Cas @ M.ravel()-k*(k+1)*M.ravel()) < 1e-9*n
        assert nrm(U @ M.conj() @ U.conj().T-(-1)**k*M) < 1e-10*n
    assert nrm(mpow(Jz, KMAX)) > 1e-3   # a non-harmonic monomial does not vanish
    for k in range(tj+1):
        D = [mpow(Jp, k)]
        for n in range(2*k+1): D.append(com(Jm, D[-1]))
        top = nrm(D[0])**2
        assert np.isclose(top, fac(k)**2*comb(tj+k+1, 2*k+1), rtol=1e-12)
        assert nrm(D[2*k+1]) < 1e-9*nrm(D[2*k])
        for n in range(1, 2*k+1):
            assert nrm(com(Jp, D[n])-n*(2*k-n+1)*D[n-1]) < 1e-9*nrm(D[n])
        A = {k-n: D[n]/fac(n) for n in range(2*k+1)}
        for q in range(k+1):
            assert np.isclose(nrm(A[q])**2, comb(2*k, k-q)*top, rtol=1e-10)
            assert nrm(A[q].conj().T-(-1)**q*A[-q]) < 1e-9*nrm(A[q])
            ref = c_formula(k, q)*(O[k, q]+(1j*O[k, -q] if q else 0))
            assert nrm(A[q]-ref) < 1e-9*nrm(A[q])
        assert np.isclose(O[k, 0][0, 0], (-1)**k*fac(tj)/fac(tj-k)/c_formula(k, 0), rtol=1e-9)
    keys = [kq for kq in sorted(O) if kq[0] <= tj]
    assert len(keys) == d*d
    Bm = np.array([O[kq].ravel()/np.sqrt(N_formula(tj, *kq)) for kq in keys]).T
    assert np.abs(Bm.conj().T @ Bm-np.eye(d*d)).max() < 1e-10
    H = R1+R1.conj().T; B = expand(H, O, tj)
    sol = np.linalg.solve(Bm, H.ravel())
    Bn = np.array([B[kq]*np.sqrt(N_formula(tj, *kq)) for kq in keys])
    assert np.abs(sol-Bn).max() < 1e-9 and np.abs(Bn.imag).max() < 1e-10
    assert np.allclose(sum(B[kq].real*O[kq] for kq in keys), H)
    assert np.isclose((Bn.real**2).sum(), np.trace(H @ H).real)
    pm = lambda n: mpow(Jp, n)+mpow(Jm, n)
    ac = lambda E, F: (E @ F+F @ E)/4
    Z2 = Jz @ Jz; Z4 = Z2 @ Z2
    usual = {(2, 0): 3*Z2-X*I, (2, 1): ac(Jz, pm(1)), (2, 2): pm(2)/2, (2, -2): Jx@Jy+Jy@Jx,
             (3, 0): 5*Z2@Jz-(3*X-1)*Jz, (4, 0): 35*Z4-(30*X-25)*Z2+(3*X*X-6*X)*I,
             (4, 2): ac(7*Z2-(X+5)*I, pm(2)), (4, 3): ac(Jz, pm(3)), (4, 4): pm(4)/2,
             (6, 0): 231*Z4@Z2-(315*X-735)*Z4+(105*X*X-525*X+294)*Z2+(-5*X**3+40*X*X-60*X)*I,
             (6, 4): ac(11*Z2-(X+38)*I, pm(4)), (6, 6): pm(6)/2}
    for kq, M in usual.items():
        assert np.allclose(O[kq], M, rtol=1e-10, atol=1e-8)

n_, N_ = sp.symbols('n N', integer=True, positive=True)
Js = N_/2; Xs = Js*(Js+1)
ssum = lambda e: sp.summation(sp.expand(e), (n_, 0, N_))
assert sp.expand(ssum((n_-Js)**2)-(N_+1)*Xs/3) == 0
assert sp.expand(ssum((n_-Js)**4)-(N_+1)*Xs*(3*Xs-1)/15) == 0
closed = Js*(Js+1)*(2*Js-1)*(2*Js+1)*(2*Js+3)/5
assert sp.expand(ssum((3*(n_-Js)**2-Xs)**2)-closed) == 0
print("Operators, traces and c_kq are dimensionless (hbar=1)")
tr20 = [np.trace(allO[tj][2, 0] @ allO[tj][2, 0]).real for tj in range(1, 8)]
assert np.allclose(tr20, [float(closed.subs(N_, tj)) for tj in range(1, 8)])
print("Tr(O20^2), 2J=1..7:", [round(v, 6) for v in map(float, tr20)])
for k in range(8):
    print(f"k={k} c_k0..kk={[c_formula(k, q) for q in range(k+1)]} J=7/2: |J+^k|^2="
          f"{fac(k)**2*comb(8+k, 2*k+1)} N_k0={N_formula(7, k, 0):.0f}")
Jx, Jy, Jz = spin(7); O = allO[7]; X = 15.75
ov = np.trace((35*mpow(Jz, 4)-30*X*Jz@Jz+3*X*X*np.eye(8)) @ O[2, 0]).real
assert np.isclose(ov, -25*N_formula(7, 2, 0)/3)
print(f"J=7/2 unsymmetrised O40 overlap with O20: {ov:.1f}")

H1 = np.array([[2, 1-1j, 3j], [1+1j, 0, 1], [-3j, 1, -1]])
print("J=1 matrix rows (m=1,0,-1):", H1.tolist())
B1 = expand(H1, allO[2], 2)
for kq, b in B1.items():
    Nn = N_formula(2, *kq)
    print(f"J=1 (k,q)={kq}: Tr(HO)={b.real*Nn:.5f} N={Nn:.3f} B={b.real:.5f}")
assert np.allclose(sum(b.real*allO[2][kq] for kq, b in B1.items()), H1)
par = sum(b.real**2*N_formula(2, *kq) for kq, b in B1.items())
assert np.isclose(par, np.trace(H1 @ H1).real)
print(f"J=1 Tr H^2={np.trace(H1 @ H1).real:.5f}, sum B^2 N={par:.5f}")

# Yb3+ 4f^13: one hole, many-electron matrix of a one-body operator h is Tr h - h^T
ug, wg = np.polynomial.legendre.leggauss(16); ph = 2*np.pi*np.arange(32)/32
Ug, Ph = np.meshgrid(ug, ph, indexing='ij'); Wt = wg[:, None]*2*np.pi/32; Sg = np.sqrt(1-Ug**2)
def Y3(m):
    a = abs(m); v = np.sqrt(7/(4*np.pi)*fac(3-a)/fac(3+a))*lpmv(a, 3, Ug)*np.exp(1j*a*Ph)
    return v if m >= 0 else (-1)**a*v.conj()
Ys = [Y3(m) for m in range(3, -4, -1)]
def orb(kq):
    f = sum(c*(Sg*np.cos(Ph))**e[0]*(Sg*np.sin(Ph))**e[1]*Ug**e[2] for e, c in terms[kq])
    return np.kron(np.array([[np.sum(Wt*a.conj()*f*b) for b in Ys] for a in Ys]), np.eye(2))
hole = lambda h: np.trace(h)*np.eye(14)-h.T
l = [np.kron(M, np.eye(2)) for M in spin(6)]; s = [np.kron(np.eye(7), M) for M in spin(1)]
Jh = [hole(a+b) for a, b in zip(l, s)]
v = np.zeros(14, complex); v[np.argmax(np.diag(Jh[2]).real)] = 1; cols = [v]
for _ in range(7):
    v = (Jh[0]-1j*Jh[1]) @ cols[-1]; cols.append(v/nrm(v))
W = np.array(cols).T
proj = lambda h: W.conj().T @ hole(h) @ W
for a, b, M in zip(l, s, (Jx, Jy, Jz)): assert np.allclose(proj(a+b), M)
ls = sum(a @ b for a, b in zip(l, s)); els = np.linalg.eigvalsh(hole(ls))
assert np.allclose(proj(ls), els[0]*np.eye(8)) and els[8] > els[7]+1
print(f"4f13 spin-orbit levels / zeta: J=7/2 {els[0]:.2f}, J=5/2 {els[-1]:.2f}")
theta = {}
for k in (2, 4, 6):
    av = sp.integrate(sp.expand(gu[k, 0]*(1-u**2)**3), (u, -1, 1))/sp.integrate(sp.expand((1-u**2)**3), (u, -1, 1))
    top = sp.Rational(fac(7), fac(7-k)*c_formula(k, 0)); th = -av/top; theta[k] = float(th)
    for q in range(-k, k+1):
        assert nrm(proj(orb((k, q)))-theta[k]*O[k, q]) < 1e-10*nrm(theta[k]*O[k, q])
    print(f"k={k}: <f_k0>_(Y33)={av}, O_k0(J,J)={top}, theta={th}={theta[k]:.6e}")
acf = {(2, 0): 20., (2, 2): 10., (4, 0): 5., (4, -3): 30., (6, 0): 2., (6, 6): 10.}
Bf = (6., 0., 8.); T = 10.
muB = sc.physical_constants['Bohr magneton in eV/T'][0]*1e3; kT = sc.k*T/sc.e*1e3
gJ = 1+(X+0.75-12)/(2*X)
print("inputs a_k^q (meV):", acf)
print(f"field={Bf} T, T={T} K, kT={kT:.5f} meV, muB={muB:.6f} meV/T, g_J={gJ:.6f}")
Hcf = proj(sum(a*orb(kq) for kq, a in acf.items()))
Hz = proj(sum(muB*b*(a+2*c) for b, a, c in zip(Bf, l, s)))
H = Hcf+Hz; B = expand(H, O, 7)
want = {kq: theta[kq[0]]*a for kq, a in acf.items()}
want[1, 1] = gJ*muB*Bf[0]; want[1, 0] = gJ*muB*Bf[2]
for kq, b in B.items():
    Nn = N_formula(7, *kq)
    assert abs(b-want.get(kq, 0))*np.sqrt(Nn) < 1e-10
    if kq in want: print(f"Yb (k,q)={kq}: Tr(HO)={b.real*Nn:.4f} meV N={Nn:.0f} B={b.real:.6e} meV")
E0 = np.linalg.eigvalsh(Hcf); E1 = np.linalg.eigvalsh(H)
assert np.allclose(E0[::2], E0[1::2])
print("doublets, zero field (meV):", [round(float(e), 4) for e in E0[::2]])
print("levels in field (meV):", [round(float(e), 3) for e in E1])
cm = 1e-3*sc.e/(sc.h*sc.c*100)
print(f"zero-field overall splitting={E0[-1]-E0[0]:.4f} meV = {(E0[-1]-E0[0])*cm:.2f} cm^-1")
def rho_weights(Hm):
    e, V = np.linalg.eigh(Hm); p = np.exp(-(e-e[0])/kT); p /= p.sum()
    rho = (V*p) @ V.conj().T; b = expand(rho, O, 7)
    assert np.allclose(sum(c.real*O[kq] for kq, c in b.items()), rho)
    w = np.array([sum(b[k, q].real**2*N_formula(7, k, q) for q in range(-k, k+1)) for k in range(8)])
    assert np.isclose(w.sum(), (p**2).sum())
    return rho, b, w
r0, b0, w0 = rho_weights(Hcf); r1, b1, w1 = rho_weights(H)
assert w0[1::2].max() < 1e-20 and w1[1::2].min() > 1e-5 and w1[7] > 1e-3
for k in range(8): print(f"rho rank weight k={k}: zero field {w0[k]:.5f}, in field {w1[k]:.5f}")
print(f"Tr rho^2: zero field {w0.sum():.5f}, in field {w1.sum():.5f}; odd-k share {w1[1::2].sum()/w1.sum():.4f}")
print(f"in field: b_1^1={b1[1, 1].real:.6f}, b_1^0={b1[1, 0].real:.6f}, "
      f"<Jx>={np.trace(r1@Jx).real:.4f}, <Jz>={np.trace(r1@Jz).real:.4f} (hbar)")
print("PASS")
```

It prints:

```
Operators, traces and c_kq are dimensionless (hbar=1)
Tr(O20^2), 2J=1..7: [0.0, 6.0, 36.0, 126.0, 336.0, 756.0, 1512.0]
k=0 c_k0..kk=[1] J=7/2: |J+^k|^2=8 N_k0=8
k=1 c_k0..kk=[-2, 1] J=7/2: |J+^k|^2=84 N_k0=42
k=2 c_k0..kk=[2, -4, 1] J=7/2: |J+^k|^2=1008 N_k0=1512
k=3 c_k0..kk=[-4, 3, -6, 1] J=7/2: |J+^k|^2=11880 N_k0=14850
k=4 c_k0..kk=[2, -8, 4, -8, 1] J=7/2: |J+^k|^2=126720 N_k0=2217600
k=5 c_k0..kk=[-4, 10, -40, 5, -10, 1] J=7/2: |J+^k|^2=1123200 N_k0=17690400
k=6 c_k0..kk=[4, -24, 15, -20, 6, -12, 1] J=7/2: |J+^k|^2=7257600 N_k0=419126400
k=7 c_k0..kk=[-8, 7, -14, 7, -28, 7, -14, 1] J=7/2: |J+^k|^2=25401600 N_k0=1362160800
J=7/2 unsymmetrised O40 overlap with O20: -12600.0
J=1 matrix rows (m=1,0,-1): [[(2+0j), (1-1j), 3j], [(1+1j), 0j, (1+0j)], [(-0-3j), (1+0j), (-1+0j)]]
J=1 (k,q)=(0, 0): Tr(HO)=1.00000 N=3.000 B=0.33333
J=1 (k,q)=(1, -1): Tr(HO)=1.41421 N=2.000 B=0.70711
J=1 (k,q)=(1, 0): Tr(HO)=3.00000 N=2.000 B=1.50000
J=1 (k,q)=(1, 1): Tr(HO)=2.82843 N=2.000 B=1.41421
J=1 (k,q)=(2, -2): Tr(HO)=-6.00000 N=2.000 B=-3.00000
J=1 (k,q)=(2, -1): Tr(HO)=0.70711 N=0.500 B=1.41421
J=1 (k,q)=(2, 0): Tr(HO)=1.00000 N=6.000 B=0.16667
J=1 (k,q)=(2, 1): Tr(HO)=0.00000 N=0.500 B=0.00000
J=1 (k,q)=(2, 2): Tr(HO)=0.00000 N=2.000 B=0.00000
J=1 Tr H^2=29.00000, sum B^2 N=29.00000
4f13 spin-orbit levels / zeta: J=7/2 -1.50, J=5/2 2.00
k=2: <f_k0>_(Y33)=-2/3, O_k0(J,J)=21, theta=2/63=3.174603e-02
k=4: <f_k0>_(Y33)=8/11, O_k0(J,J)=420, theta=-2/1155=-1.731602e-03
k=6: <f_k0>_(Y33)=-80/429, O_k0(J,J)=1260, theta=4/27027=1.480001e-04
inputs a_k^q (meV): {(2, 0): 20.0, (2, 2): 10.0, (4, 0): 5.0, (4, -3): 30.0, (6, 0): 2.0, (6, 6): 10.0}
field=(6.0, 0.0, 8.0) T, T=10.0 K, kT=0.86173 meV, muB=0.057884 meV/T, g_J=1.142857
Yb (k,q)=(1, 0): Tr(HO)=22.2274 meV N=42 B=5.292235e-01 meV
Yb (k,q)=(1, 1): Tr(HO)=16.6705 meV N=42 B=3.969176e-01 meV
Yb (k,q)=(2, 0): Tr(HO)=960.0000 meV N=1512 B=6.349206e-01 meV
Yb (k,q)=(2, 2): Tr(HO)=160.0000 meV N=504 B=3.174603e-01 meV
Yb (k,q)=(4, -3): Tr(HO)=-411.4286 meV N=7920 B=-5.194805e-02 meV
Yb (k,q)=(4, 0): Tr(HO)=-19200.0000 meV N=2217600 B=-8.658009e-03 meV
Yb (k,q)=(6, 0): Tr(HO)=124061.5385 meV N=419126400 B=2.960003e-04 meV
Yb (k,q)=(6, 6): Tr(HO)=5370.6294 meV N=3628800 B=1.480001e-03 meV
doublets, zero field (meV): [-16.8359, -0.6176, 6.4734, 10.9801]
levels in field (meV): [-17.486, -16.268, -1.461, 0.176, 5.297, 7.115, 9.948, 12.679]
zero-field overall splitting=27.8160 meV = 224.35 cm^-1
rho rank weight k=0: zero field 0.12500, in field 0.12500
rho rank weight k=1: zero field 0.00000, in field 0.02263
rho rank weight k=2: zero field 0.16365, in field 0.15890
rho rank weight k=3: zero field 0.00000, in field 0.02547
rho rank weight k=4: zero field 0.12926, in field 0.12926
rho rank weight k=5: zero field 0.00000, in field 0.03906
rho rank weight k=6: zero field 0.08209, in field 0.08527
rho rank weight k=7: zero field 0.00000, in field 0.09945
Tr rho^2: zero field 0.50000, in field 0.68503; odd-k share 0.2724
in field: b_1^1=-0.022981, b_1^0=-0.003068, <Jx>=-0.9652, <Jz>=-0.1288 (hbar)
PASS
```
